\section*{Classical Capture Rate for Barrierless Recombination on an Inverse-Sixth-Power Attraction}

\section{Where the bottleneck lies when there is no saddle}

A rate calculation for the recombination of two fragments begins with a decision: at which separations must the interaction energy be accurate, and where should the dividing surface be placed? If the energy falls steadily as the fragments approach, there is no saddle point to locate. For structureless fragments with an isotropic attraction, the bottleneck is then made by the rotation of the pair. It moves inward as the angular momentum grows, and for pairs at the limit of capture it therefore moves inward as the collision energy grows. For an attraction $-C_6/r^6$ the relevant separations lie near $(2C_6/kT)^{1/6}$. If the attraction still has this form there, the coefficient $C_6$ and the reduced mass fix the classical capture rate, which grows as $T^{1/6}$. If valence forces already act there, they must be computed, and the exponent need not be $1/6$.

\section{Model and capture condition}

Two structureless fragments A and B, of reduced mass $\mu$, move classically on the isotropic potential
\begin{equation}
V(r)=-\frac{C_6}{r^6},\qquad C_6>0,
\label{eq:V}
\end{equation}
with its zero at infinite separation. The algebra uses atomic units, so $\hbar=1$ and $h=2\pi$; the product $kT$ is kept as an energy. The rate coefficient $k(T)$ is defined by the number of captures per unit volume and time, $k(T)\,n_{\rm A}n_{\rm B}$, for distinct fragments with number densities $n_{\rm A}$ and $n_{\rm B}$. For identical fragments of density $n$ the number of events is $k(T)n^2/2$, since each pair must be counted once.

Let the pair approach with relative speed $v$ and impact parameter $b$. Its energy is $E=\mu v^2/2$ and its angular momentum is $L=\mu v b$. The centrifugal energy is therefore
\begin{equation}
\frac{L^2}{2\mu r^2}=\frac{\mu^2v^2b^2}{2\mu r^2}=\frac{Eb^2}{r^2},
\label{eq:cent}
\end{equation}
and conservation of energy gives
\begin{equation}
\frac{\mu\dot r^2}{2}=E-\frac{Eb^2}{r^2}-V(r)
=\frac{E}{r^2}\left[F(r)-b^2\right],\qquad
F(r)=r^2\left[1-\frac{V(r)}{E}\right].
\label{eq:radial}
\end{equation}

If $b^2$ is below the minimum of $F$, the right-hand side is positive at every $r>0$. The radial velocity starts negative and cannot change sign without passing through zero, so the pair keeps moving inward. If $b^2$ is above the minimum, there is a forbidden interval around it. The incoming pair stops at the outer edge of this interval and is turned back. The limiting case $b^2=\min F$ has no weight in the cross-section. Hence
\begin{equation}
b_{\max}^2(E)=\min_r F(r).
\label{eq:bmin}
\end{equation}

Capture means passage through this bottleneck. A real pair has a repulsive core, which leaves the result nearly unchanged if the core lies well inside the bottleneck. Capture equals recombination if every captured pair loses enough energy to stay bound before it can separate again. This is the high-pressure limit. If stabilisation is incomplete and acts only on captured pairs, the capture rate is an upper limit to the recombination rate on the same potential, within classical mechanics.

\section{Cross-section}

For the potential \eqref{eq:V},
\begin{equation}
F(r)=r^2+\frac{C_6}{E r^4},\qquad
F'(r)=2r-\frac{4C_6}{E r^5}.
\label{eq:F}
\end{equation}
Setting $F'=0$ and multiplying by $r^5/2$ gives
\begin{equation}
r_*^6=\frac{2C_6}{E}.
\label{eq:rstar}
\end{equation}
Since $F$ grows without limit for $r\to0$ and for $r\to\infty$ and has one stationary point, this point is the global minimum. Equation \eqref{eq:rstar} also says that $C_6/(Er_*^6)=1/2$, so that
\begin{equation}
b_{\max}^2=r_*^2\left(1+\frac{C_6}{E r_*^6}\right)=\frac32\,r_*^2 .
\label{eq:bmax}
\end{equation}
All impact parameters below $b_{\max}$ lead to capture, and the cross-section is the area of a disc:
\begin{equation}
\sigma(E)=\pi b_{\max}^2=\frac{3\pi}{2}\left(\frac{2C_6}{E}\right)^{1/3}.
\label{eq:sigma}
\end{equation}
A slower pair is captured from farther away. The dependence is weak because the attraction falls steeply with distance.

\section{Thermal average}

The relative speeds have the Maxwell distribution, and
\begin{equation}
k(T)=\int_0^\infty v\,\sigma\;4\pi\left(\frac{\mu}{2\pi kT}\right)^{3/2}
v^2e^{-\mu v^2/2kT}\,dv .
\label{eq:maxwell}
\end{equation}
From $E=\mu v^2/2$ follow $v^2=2E/\mu$ and $v\,dv=dE/\mu$, so $v^3dv=2E\,dE/\mu^2$. The constants combine as
\begin{equation}
4\pi\left(\frac{\mu}{2\pi kT}\right)^{3/2}\frac{2}{\mu^2}
=\frac{8\pi}{(2\pi)^{3/2}}\,\frac{1}{\mu^{1/2}(kT)^{3/2}}
=\left(\frac{8}{\pi\mu}\right)^{1/2}\frac{1}{(kT)^{3/2}},
\end{equation}
which gives
\begin{equation}
k(T)=\left(\frac{8}{\pi\mu}\right)^{1/2}(kT)^{-3/2}
\int_0^\infty E\,\sigma(E)\,e^{-E/kT}\,dE .
\label{eq:kE}
\end{equation}
Now insert \eqref{eq:sigma} and put $E=xkT$. The factors $E$, $E^{-1/3}$ and $dE$ together supply $(kT)^{5/3}$:
\begin{equation}
\int_0^\infty E\sigma e^{-E/kT}dE
=\frac{3\pi}{2}(2C_6)^{1/3}(kT)^{5/3}\int_0^\infty x^{2/3}e^{-x}dx ,
\end{equation}
and the last integral is $\Gamma(5/3)$. Since $-3/2+5/3=1/6$,
\begin{equation}
k(T)=\left(\frac{8}{\pi\mu}\right)^{1/2}\frac{3\pi}{2}\,
\Gamma\!\left(\tfrac53\right)(2C_6)^{1/3}\,(kT)^{1/6}.
\label{eq:k}
\end{equation}
With the mean relative speed $\bar v=(8kT/\pi\mu)^{1/2}$ this reads
\begin{equation}
k(T)=\bar v\,\frac{3\pi}{2}\,\Gamma\!\left(\tfrac53\right)
\left(\frac{2C_6}{kT}\right)^{1/3}.
\label{eq:kv}
\end{equation}
The speed contributes $T^{1/2}$ and the cross-section $T^{-1/3}$; the exponent $1/6$ is what remains. A small relative error in $C_6$ enters the rate with the factor $1/3$.

If only some electronic states of the pair are attractive, $k$ is multiplied by their statistical weight. A constant weight leaves the exponent alone, while a weight that changes with temperature alters it.

For a single inverse power and a constant weight, the exponent identifies the power of the attraction. For $V=-C_n/r^n$ with $n>2$, $F=r^2+C_n/(Er^{n-2})$ has its minimum at $r_*^n=(n-2)C_n/(2E)$. Then $b_{\max}^2\propto r_*^2\propto E^{-2/n}$, and the average \eqref{eq:kE} gives
\begin{equation}
k(T)\propto T^{\,1/2-2/n}.
\label{eq:n}
\end{equation}
For $n=4$ the rate is independent of temperature, and for $n=5$ it grows as $T^{1/10}$. If such a longer-ranged term is present, it dominates at large separations, and \eqref{eq:k} cannot be carried down to arbitrarily low temperature.

\section{The same rate from transition states}

At fixed $L$, let $A=L^2/2\mu$. The effective potential is $U(r)=A/r^2-C_6/r^6$, and $U'=-2A/r^3+6C_6/r^7=0$ places its maximum at
\begin{equation}
r_L^4=\frac{3C_6}{A}.
\label{eq:rL}
\end{equation}
There $C_6/r_L^6=A/(3r_L^2)$, so the barrier height is
\begin{equation}
B_L=\frac{2A}{3r_L^2}=\frac{2}{3}\,\frac{A^{3/2}}{(3C_6)^{1/2}} .
\label{eq:BL}
\end{equation}
Each angular momentum thus has its own transition state. Setting $B_L=E$ and $A=Eb^2$ gives $b^6=27C_6/(4E)$, which is the cube of \eqref{eq:bmax}.

This view allows a count of open channels. With momentum $p=(2\mu E)^{1/2}$ the impact parameter is $b=L/p$. The ring between $L=\ell$ and $L=\ell+1$ has area $\pi[(\ell+1)^2-\ell^2]/p^2=\pi(2\ell+1)/p^2$, and it is represented by the quantum value $L^2=\ell(\ell+1)$, which lies within these limits. A ring contributes if $E>B_\ell$, so
\begin{equation}
E\,\sigma(E)\simeq\frac{\pi}{2\mu}\sum_\ell(2\ell+1)\,\Theta(E-B_\ell),
\label{eq:rings}
\end{equation}
where $\Theta$ is the unit step. In \eqref{eq:kE} each step integrates to $kT\,e^{-B_\ell/kT}$, and
\begin{equation}
k\simeq\frac{(2\pi)^{1/2}}{\mu^{3/2}(kT)^{1/2}}\,N
=\frac{kT}{h}\,\frac{N}{(2\pi\mu kT/h^2)^{3/2}},\qquad
N=\sum_{\ell}(2\ell+1)e^{-B_\ell/kT}.
\label{eq:N}
\end{equation}
The second form follows with $h=2\pi$. It is the transition-state expression, with the partition function of relative translation in the denominator.

For large $N$ the sum becomes an integral over $L^2=2\mu A$. Put $x=B_L/kT$. Solving \eqref{eq:BL} for $A$ gives $A=\frac32(2C_6)^{1/3}(kT)^{2/3}x^{2/3}$, and integration by parts gives
\begin{equation}
N\simeq3\mu(2C_6)^{1/3}(kT)^{2/3}\int_0^\infty e^{-x}\,d(x^{2/3})
=3\mu(2C_6)^{1/3}(kT)^{2/3}\,\Gamma\!\left(\tfrac53\right).
\label{eq:Ncl}
\end{equation}
Inserted in \eqref{eq:N}, this returns \eqref{eq:k}, because $3(2\pi)^{1/2}=(8/\pi)^{1/2}(3\pi/2)$.

The number $N$ measures how well the continuous classical count holds. It falls as $T^{2/3}$ on cooling, and the count fails when $N$ approaches one. Tunnelling through the centrifugal barriers and reflection above them are left out of both forms.

\section{The cost of one dividing sphere}

A simpler calculation uses one sphere of radius $r$ for all angular momenta. At equilibrium the pair density at $r$ is raised by $e^{-V(r)/kT}$, and the inward flux per unit area is $\bar v/4$ times the density. Multiplying by the area $4\pi r^2$,
\begin{equation}
k_{\rm s}(r)=\pi r^2\,\bar v\,\exp\!\left(\frac{C_6}{r^6kT}\right).
\label{eq:ks}
\end{equation}
A captured pair crosses each sphere inward, so $k_{\rm s}(r)$ is an upper bound to the classical capture rate for every $r$. The best bound is the smallest. The derivative of $\ln k_{\rm s}$ is $2/r-6C_6/(r^7kT)$, which vanishes at
\begin{equation}
r_{\rm s}^6=\frac{3C_6}{kT}.
\label{eq:rs}
\end{equation}
The exponential is then $e^{1/3}$, and division by \eqref{eq:kv} gives
\begin{equation}
\frac{k_{\rm s}(r_{\rm s})}{k}
=\frac{(3e)^{1/3}}{\frac32\,2^{1/3}\,\Gamma(5/3)}\simeq1.180 .
\label{eq:ratio}
\end{equation}
The power of $T$ is right, but the rate is 18\% above the capture rate at every temperature. The equilibrium flux includes pairs that are bound, pairs confined inside a centrifugal barrier, and pairs that cross the sphere but turn back farther in. Resolving the transition state by angular momentum removes these contributions.

\section{When shorter-ranged attraction matters}

Suppose the potential has a further term $-C_8/r^8$ with $C_8>0$. By \eqref{eq:radial} it adds $G(r)=C_8/(Er^6)$ to $F$. The minimum moves by an amount of order $C_8$, but $F$ is stationary at $r_*$ and changes only in second order. To first order, therefore,
\begin{equation}
\delta b_{\max}^2=G(r_*)=\frac{C_8}{E}\,\frac{E}{2C_6}=\frac{C_8}{2C_6},
\qquad
\delta k=\bar v\,\frac{\pi C_8}{2C_6}.
\label{eq:c8}
\end{equation}
The added area does not depend on energy, so this part of the rate grows as $T^{1/2}$. The estimate bounds the gain from above, because the minimum of $F+G$ cannot exceed its value at $r_*$.

The next term is $-G'(r_*)^2/[2F''(r_*)]$. Here $F''(r_*)=2+20C_6/(Er_*^6)=12$ and $G'(r_*)=-6C_8/(Er_*^7)$. Using $Er_*^6=2C_6$,
\begin{equation}
\delta_2b_{\max}^2=-\frac{36\,C_8^2}{24\,E^2r_*^{14}}
=-\frac{3}{8}\,\frac{C_8^2}{C_6^2r_*^2}.
\label{eq:second}
\end{equation}
Its size relative to the first-order term is $3C_8/(4C_6r_*^2)$. This ratio must be small for \eqref{eq:c8} to be accurate, and it grows with energy as the bottleneck moves inward.

With $y=\delta k/k\propto T^{1/3}$, the local exponent to the same order is
\begin{equation}
\frac{d\ln[k(1+y)]}{d\ln T}=\frac16+\frac{y}{3(1+y)} .
\label{eq:local}
\end{equation}
A rate that rises faster than $T^{1/6}$ may thus show that the thermal bottleneck has left the region of pure $r^{-6}$ attraction.

\section{A worked example}

Take the round model parameters $C_6=30$ eV\,\AA$^6$, $\mu=10$ u and $kT=0.025$ eV. At $E=kT$,
\begin{equation}
\frac{2C_6}{kT}=\frac{60}{0.025}=2400\ \text{\AA}^6,\qquad
r_*=2400^{1/6}=3.659\ \text{\AA},
\end{equation}
and \eqref{eq:sigma} gives $\sigma=1.5\pi(3.659)^2=63.09$ \AA$^2$. The thermal average multiplies this by $\Gamma(5/3)=0.9028$, which yields 56.96 \AA$^2$. The mean relative speed is $7.837\times10^{12}$ \AA/s. Therefore
\begin{equation}
k=(7.837\times10^{12})(56.96)=4.46\times10^{14}\ \text{\AA}^3/\text{s}
=4.46\times10^{-10}\ \text{cm}^3/\text{s}.
\end{equation}

The bottleneck moves with energy. Bisection between captured and deflected trajectories, integrated numerically from Newton's equations, gives $b_{\max}=5.221$ \AA\ at 0.010 eV and 3.557 \AA\ at 0.100 eV, in agreement with \eqref{eq:bmax}. Dividing by $\sqrt{3/2}$ places $r_*$ at 4.26 and 2.90 \AA. For these energies the potential must be accurate over this range and somewhat beyond both ends, because $F$ is flat near its minimum. For $\ell=50$, the barrier found by numerical maximisation lies at 3.60 \AA\ and is 0.0273 eV high, close to $kT$.

Numerical averaging over the Maxwell speeds gives $3.83\times10^{14}$ \AA$^3$/s at $kT=0.010$ eV and $5.62\times10^{14}$ \AA$^3$/s at 0.100 eV. A tenfold rise in temperature thus raises the rate by a factor of 1.47, or $10^{1/6}$. The speed alone would give 3.16, and the shrinking cross-section removes most of that gain.

At $kT=0.025$ eV, direct summation in \eqref{eq:N} gives $N\simeq2169$ and a rate larger than the classical one by a fraction $1.5\times10^{-4}$. The leading end correction explains this difference. The summand has value 1 and slope 2 at $\ell=0$, so the Euler--Maclaurin formula adds $1/2-2/12=1/3$ to the integral, and $1/(3\times2169)=1.5\times10^{-4}$. Discreteness of angular momentum is negligible here.

The best single sphere has radius $3600^{1/6}=3.915$ \AA\ and gives $5.27\times10^{14}$ \AA$^3$/s. By \eqref{eq:ratio}, a fraction $1/1.1798=0.848$ of its inward flux should be reactive. This fraction can also be counted. In the inward flux, the radial and transverse kinetic energies are independent and exponentially distributed with mean $kT$. On a grid of equally probable values of both, the pairs that have $E>0$ and meet no turning point at any sampled radius make up 0.848 of the flux.

Finally, add $C_8=180$ eV\,\AA$^8$. The first-order extra area is $\pi\times180/60=9.42$ \AA$^2$, or 16.5\% of 56.96 \AA$^2$. Numerical minimisation of the full $F$, followed by the thermal average, gives a gain of 12.5\% and a rate of $5.02\times10^{14}$ \AA$^3$/s. The first-order value is too high, as the bound requires. At $E=kT$ the second-order term is $0.75\times6/(3.659)^2=0.34$ of the first, so the expansion is no longer accurate. The numerical local exponent is 0.196, against 0.214 from \eqref{eq:local} and 0.167 without $C_8$. In this model a moderate change in the rate comes with a clear change in its temperature dependence.
